# Appendix: The silicon activity staircase of a metal–silicon system

## 1. Conventions, result and model

A metal M and silicon form line compounds at fixed temperature $T$ and pressure $p$. Each compound is written with one metal atom, $\mathrm{MSi}_{s_i}$, and the compounds are numbered by rising silicon content,

$$0=s_0<s_1<\dots<s_n ,$$

where $i=0$ is the pure metal and $n\ge 1$. The list contains the compounds that are stable at $T$ and $p$; each derivation states this stability as an inequality. The pure elements dissolve nothing.

The Gibbs energy of formation $G_i$ belongs to the reaction

$$\mathrm{M}+s_i\,\mathrm{Si}\rightarrow \mathrm{MSi}_{s_i}$$

and is counted **per mole of M**. Both elements are in their stable pure phases at the same $T$ and $p$, so $G_0=0$. The silicon activity refers to pure silicon in that phase:

$$RT\ln a_{\mathrm{Si}}=\mu_{\mathrm{Si}}-\mu^\circ_{\mathrm{Si}} .$$

For neighbouring compounds define the slope

$$S_i=\frac{G_{i+1}-G_i}{s_{i+1}-s_i},\qquad i=0,\dots,n-1 .$$

**Result.** Where $\mathrm{MSi}_a$ and $\mathrm{MSi}_b$ with $b>a$ coexist in equilibrium,

$$\boxed{RT\ln a_{\mathrm{Si}}=\frac{G_f(\mathrm{MSi}_b)-G_f(\mathrm{MSi}_a)}{b-a}}$$

The activity is constant across each two-phase field. It rises from field to field with the silicon content and equals 1 where $\mathrm{MSi}_{s_n}$ coexists with pure silicon.

**Model system.** The numerical example is a model of the Mo–Si system at 1500 K. It is assumed to contain the line compounds Mo₃Si, Mo₅Si₃ and MoSi₂, with the assumed Gibbs energies of formation below. The activities computed from them are results of this model.

| Compound | $s_i$ | Assumed $G_f$ per mole of formula units (kJ/mol) | $G_i$ per mole of Mo (kJ/mol) |
|---|---|---|---|
| Mo | 0 | 0 | 0 |
| Mo₃Si | 1/3 | −120 | −40 |
| Mo₅Si₃ | 3/5 | −310 | −62 |
| MoSi₂ | 2 | −130 | −130 |

## 2. First derivation: Gibbs energy minimum of a closed sample

### The quantity to be minimised

A closed sample holds one mole of M and $x$ moles of Si. Let $n_i\ge 0$ be the amount of M bound in compound $i$, and $m\ge 0$ the amount of silicon present as the pure phase. Conservation of the two elements requires

$$\sum_i n_i=1,\qquad \sum_i n_i s_i+m=x .$$

With interface and strain energies left out of the model, the Gibbs energy of the sample is

$$G=\mu^\circ_{\mathrm M}+x\,\mu^\circ_{\mathrm{Si}}+\Gamma,\qquad \Gamma=\sum_i n_iG_i .$$

The first two terms are fixed by the composition. Equilibrium at given $T$, $p$ and $x$ is therefore the minimum of $\Gamma$ under the two constraints.

### Stability orders the slopes

Take a compound with $0<i<n$ and set $\Delta_-=s_i-s_{i-1}$ and $\Delta_+=s_{i+1}-s_i$. A mixture of its two neighbours has the same composition if the fraction $\Delta_+/(\Delta_-+\Delta_+)$ of the metal is in compound $i-1$ and the rest in compound $i+1$. Stability of compound $i$ against this decomposition means

$$(\Delta_-+\Delta_+)\,G_i<\Delta_+G_{i-1}+\Delta_-G_{i+1}.$$

Collecting terms gives

$$\Delta_+(G_i-G_{i-1})<\Delta_-(G_{i+1}-G_i),$$

and division by the positive product $\Delta_-\Delta_+$ gives $S_{i-1}<S_i$.

The compound richest in silicon can decompose into compound $n-1$ and pure silicon. The pure silicon contributes nothing to $\Gamma$, so stability requires $G_n<G_{n-1}$, which is $S_{n-1}<0$. Together,

$$S_0<S_1<\dots<S_{n-1}<0 .$$

### The equilibrium phases between two neighbours

Let $s_i<x<s_{i+1}$, and draw the straight line through the points of compounds $i$ and $i+1$:

$$L(s)=G_i+S_i\,(s-s_i).$$

Every other compound lies above this line. For $j>i+1$ the ordered slopes give

$$G_j-G_{i+1}=\sum_{k=i+1}^{j-1}S_k\,(s_{k+1}-s_k)>S_i\,(s_j-s_{i+1}),$$

and for $j<i$ they give

$$G_i-G_j=\sum_{k=j}^{i-1}S_k\,(s_{k+1}-s_k)<S_i\,(s_i-s_j).$$

Both inequalities say $G_j>L(s_j)$. For any admissible set of amounts it follows that

$$\Gamma=\sum_j n_jG_j\ \ge\ \sum_j n_jL(s_j)=G_i+S_i\,(x-m-s_i)=L(x)-S_i\,m\ \ge\ L(x).$$

The last step uses $S_i<0$. Equality holds when $m=0$ and all metal is in compounds $i$ and $i+1$, and in no other case. These two compounds are the equilibrium phases, in the proportions set by $x$, and

$$\Gamma_{\min}(x)=\frac{(s_{i+1}-x)\,G_i+(x-s_i)\,G_{i+1}}{s_{i+1}-s_i}.$$

### The chemical potential

The chemical potential of silicon is the derivative of the equilibrium Gibbs energy with respect to the amount of silicon at fixed $T$, $p$ and amount of metal. The sample holds one mole of M, so this is the derivative with respect to $x$:

$$\mu_{\mathrm{Si}}=\mu^\circ_{\mathrm{Si}}+\frac{d\Gamma_{\min}}{dx}=\mu^\circ_{\mathrm{Si}}+S_i .$$

Hence $RT\ln a_{\mathrm{Si}}=S_i$, which is the boxed result with $a=s_i$ and $b=s_{i+1}$. The right-hand side does not contain $x$, so the activity is constant across the field. The ordered slopes make it higher in each following field.

For $x>s_n$, all slopes being negative gives $G_j>G_n$ for every $j<n$. Therefore $\Gamma\ge G_n$, and the minimum is reached with all metal in compound $n$ and $m=x-s_n$. Now $\Gamma_{\min}=G_n$ is independent of $x$, its derivative is zero, and $a_{\mathrm{Si}}=1$. Since $S_{n-1}<0$, this last step is also upward.

### The plateaus of the model

| Two-phase field | Range of $x$ | $RT\ln a_{\mathrm{Si}}$ (kJ/mol) | $a_{\mathrm{Si}}$ |
|---|---|---|---|
| Mo + Mo₃Si | 0 to 1/3 | −120 | 6.63 × 10⁻⁵ |
| Mo₃Si + Mo₅Si₃ | 1/3 to 3/5 | −82.5 | 0.00134 |
| Mo₅Si₃ + MoSi₂ | 3/5 to 2 | −48.6 | 0.0204 |
| MoSi₂ + Si | above 2 | 0 | 1 |

For Mo₅Si₃ with MoSi₂ the result can be written with Gibbs energies per mole of formula units. Since $G_f(\mathrm{MoSi}_{3/5})=G_f(\mathrm{Mo_5Si_3})/5$ and $b-a=7/5$,

$$RT\ln a_{\mathrm{Si}}=\frac{5\,G_f(\mathrm{MoSi_2})-G_f(\mathrm{Mo_5Si_3})}{7}.$$

This is the balance of the reaction $\mathrm{Mo_5Si_3}+7\,\mathrm{Si}\rightarrow 5\,\mathrm{MoSi_2}$, in which silicon enters at the activity of the field.

The slopes also obey a sum rule. Adding $S_i(s_{i+1}-s_i)=G_{i+1}-G_i$ over all steps gives

$$\int_0^{s_n}RT\ln a_{\mathrm{Si}}\,dx=G_n .$$

In the model the area under the staircase of $RT\ln a_{\mathrm{Si}}$ up to $x=2$ is thus −130 kJ per mole of Mo, the Gibbs energy of formation of MoSi₂.

## 3. Second derivation: grains that exchange silicon with a reservoir

### The statistical sum

Here the activity is the controlled variable and the composition is the response. A grain contains a fixed number $N$ of metal atoms at fixed $T$ and $p$. It exchanges silicon atoms with a reservoir of activity $a_{\mathrm{Si}}=e^{u}$, where $u<0$. The metal of a grain is wholly in one compound $i$, and the grain may also carry $k=0,1,2,\dots$ silicon atoms as pure silicon. Its number of silicon atoms is

$$N_{\mathrm{Si}}=Ns_i+k .$$

The number $N$ is chosen so that every $Ns_i$ is an integer; in the Mo–Si model $N$ is a multiple of 15.

With interface energies left out, the Gibbs energy of this state, multiplied by the Avogadro constant, is

$$N\left(\mu^\circ_{\mathrm M}+s_i\mu^\circ_{\mathrm{Si}}+G_i\right)+k\,\mu^\circ_{\mathrm{Si}} .$$

In the ensemble with fixed $N$, $T$, $p$ and $\mu_{\mathrm{Si}}$, the weight of a state is the exponential of $-1/(RT)$ times this energy minus $N_{\mathrm{Si}}\,\mu_{\mathrm{Si}}$. Inserting $\mu_{\mathrm{Si}}=\mu^\circ_{\mathrm{Si}}+RTu$ cancels the silicon reference. The metal reference is a common factor and drops out. What remains is

$$e^{N\varphi_i(u)}\,e^{ku},\qquad \varphi_i(u)=s_iu-\frac{G_i}{RT}.$$

The geometric series over $k$ converges for $u<0$, and the statistical sum is

$$\Xi=\frac{1}{1-e^{u}}\sum_i e^{N\varphi_i(u)} .$$

### Composition as a function of activity

Let $P_i=e^{N\varphi_i}/\sum_j e^{N\varphi_j}$ be the probability of compound $i$. The mean silicon content per metal atom is

$$X(u)=\frac1N\frac{d\ln\Xi}{du}=\sum_i s_iP_i+\frac1N\,\frac{e^{u}}{1-e^{u}} .$$

A further derivative gives the fluctuation of the silicon number,

$$\frac{dX}{du}=N\left(\langle s^2\rangle-\langle s\rangle^2\right)+\frac1N\,\frac{e^{u}}{(1-e^{u})^2}>0 ,$$

where $\langle\cdot\rangle$ is the mean with the probabilities $P_i$. The composition therefore rises strictly with the activity, and each $X$ in the range of the function belongs to one value of $u$.

### Windows of the compounds

Stability is expressed here as follows: each listed compound has the largest $\varphi_i$, without a tie, on some open interval of $u<0$. The condition $\varphi_i\ge\varphi_j$ is linear in $u$ and selects a half-line for each $j\ne i$. The intersection of these half-lines with $u<0$ is an interval, the window of compound $i$.

The windows are ordered by silicon content. Let compound $i$ win at $u$ and compound $j$ win at $u'$, with $s_j>s_i$. Then

$$s_iu-\frac{G_i}{RT}>s_ju-\frac{G_j}{RT},\qquad s_ju'-\frac{G_j}{RT}>s_iu'-\frac{G_i}{RT}.$$

Adding the two inequalities gives $(s_j-s_i)(u'-u)>0$, so $u'>u$.

At every $u<0$ some compound has the largest $\varphi$, so the windows leave no gap. The windows of compounds $i$ and $i+1$ meet at a point $u_i$, where continuity requires $\varphi_i=\varphi_{i+1}$:

$$s_iu_i-\frac{G_i}{RT}=s_{i+1}u_i-\frac{G_{i+1}}{RT}
\quad\Longrightarrow\quad
RT\,u_i=\frac{G_{i+1}-G_i}{s_{i+1}-s_i}.$$

Each window has a finite or infinite width greater than zero, so $u_0<u_1<\dots<u_{n-1}<0$.

### Large grains give the staircase

Inside the window of compound $i$, the ratio $P_j/P_i=e^{-N(\varphi_i-\varphi_j)}$ tends to zero for every $j\ne i$ as $N\to\infty$. The pure-silicon term of $X$ vanishes as $1/N$ at fixed $u<0$. Hence $X(u)\to s_i$ throughout the interior of the window.

Now prescribe a mean composition $x$ with $s_i<x<s_{i+1}$. For any sufficiently small $\varepsilon>0$,

$$X(u_i-\varepsilon)\to s_i<x,\qquad X(u_i+\varepsilon)\to s_{i+1}>x .$$

Since $X$ rises strictly, the solution of $X(u)=x$ lies between $u_i-\varepsilon$ and $u_i+\varepsilon$ once $N$ is large enough. As $\varepsilon$ is arbitrary, $\ln a_{\mathrm{Si}}\to u_i$ for every $x$ in the field. This is the boxed result, together with the constancy of the activity.

For $x>s_n$ the same argument applies at $u=0$. At fixed $u=-\varepsilon$ in the last window $X\to s_n<x$, while at fixed $N$ the pure-silicon term makes $X$ grow without bound as $u\to0^-$. The solution is confined to $-\varepsilon<u<0$, so $a_{\mathrm{Si}}\to1$. The order of the $u_i$ completes the rising staircase.

### A grain of finite size

Keep the two compounds $i$ and $i+1$ in the sum and drop the pure-silicon term. The ratio of their probabilities is

$$\frac{P_{i+1}}{P_i}=e^{N(s_{i+1}-s_i)(u-u_i)} .$$

If a fraction $f$ of the grains is compound $i+1$, then

$$\ln a_{\mathrm{Si}}=u_i+\frac{1}{N(s_{i+1}-s_i)}\ln\frac{f}{1-f}.$$

In these grains the plateau has a slope that disappears as $1/N$. For an assumed grain of 150 Mo atoms and $f=3/4$ between Mo₅Si₃ and MoSi₂, that is $x=33/20$, this formula gives $\ln a_{\mathrm{Si}}=$ −3.8893. The full expression for $X(u)$, with all four metal-bearing phases and the pure-silicon term, gives −3.8893. The plateau value for $N\to\infty$ is −3.8945.

For $x>s_n$, keeping compound $n$ alone turns $X(u)=x$ into

$$a_{\mathrm{Si}}=\frac{N(x-s_n)}{1+N(x-s_n)} .$$

At $x=3$ the model grain has $a_{\mathrm{Si}}=$ 0.9934, and the expression tends to 1 as $N\to\infty$.

## 4. What each route assumes

**Premises shared by both routes.**

- Temperature and pressure are fixed, and silicon is in exchange equilibrium.
- Every compound has one fixed composition, and the pure elements dissolve nothing.
- Gibbs energies are proportional to the amount of each phase; interface and strain energies are left out.
- All $G_i$ refer to one mole of M and to the same pure phases of the elements, and the activity refers to the same pure silicon.

**Premises of the first route.**

- The sample is closed and reaches the minimum of its Gibbs energy over all mixtures of the listed phases.
- The amounts of the phases vary continuously, so that the derivative with respect to $x$ exists inside each field.
- No compound between two others lowers its Gibbs energy by decomposing into its neighbours, and the compound richest in silicon does not lower its own by releasing pure silicon.

This route uses no statistical weights and no limit of large grains.

**Premises of the second route.**

- Each grain keeps its metal atoms and exchanges silicon with a reservoir of fixed activity.
- States are weighted by the Boltzmann factor of the ensemble with fixed $N$, $T$, $p$ and $\mu_{\mathrm{Si}}$.
- The metal of one grain is wholly in one compound.
- Each compound has a window of activity in which its weight is the largest.
- The sharp staircase is the limit $N\to\infty$.

This route uses neither the minimisation over phase mixtures nor the derivative of their Gibbs energy.

**Relation of the two stability premises.** The window of an intermediate compound is $S_{i-1}<RTu<S_i$, and that of the last compound is $S_{n-1}<RTu<0$. Windows of positive width thus require $S_0<S_1<\dots<S_{n-1}<0$, the chain that the first route obtains from stability against decomposition. In the model, Mo₅Si₃ has its window between −82.5 and −48.6 kJ/mol, and MoSi₂ has its window between −48.6 and 0 kJ/mol. Their common edge is the plateau on which the two silicides coexist, at $a_{\mathrm{Si}}=$ 0.0204.